# Hartree-Fock compressibility and overscreening in a single-valley 2D electron gas: verification in Python

```python
"""Hartree-Fock compressibility K of an unpolarized one-valley 2D electron gas.
Result under test: K0/K = 1 - sqrt(2)*rs/pi, divergent at rs = pi/sqrt(2), and
the long-wavelength dielectric function eps(q) = 1 + qs/q, qs = 2/(K0/K).
Units inside: effective Bohr radius a and effective Rydberg; e^2/kappa = 2.
n = density, kF = Fermi wavevector, K0 = free-gas compressibility at T = 0.
eps is relative to the background constant kappa; the background is rigid.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, j0
from pyscf.dft import libxc


def gauss(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lower + (upper - lower) * (x + 1) / 2, w * (upper - lower) / 2


def density(rs):
    return 1 / (np.pi * rs**2)


def second_derivative(function, x, relative_step=1e-3):
    h = x * relative_step
    return (function(x + h) - 2 * function(x) + function(x - h)) / h**2


PHI, PHI_W = gauss(0, np.pi / 2, 400)


def exchange_density(n, form=None):
    """Exchange energy per area from the overlap of two Fermi discs."""
    kf = np.sqrt(2 * np.pi * n)
    q = 2 * kf * np.sin(PHI)
    overlap = kf**2 * (np.pi - 2 * PHI - np.sin(2 * PHI))
    factor = 1.0 if form is None else form(q)
    integral = np.sum(PHI_W * 2 * kf * np.cos(PHI) * overlap * factor)
    return -2 * integral / (4 * np.pi**2)


def hf_density(n, form=None):
    return np.pi * n**2 + exchange_density(n, form)


def numerical_ratio(rs, form=None):
    return second_derivative(lambda n: hf_density(n, form),
                             density(rs)) / (2 * np.pi)


def formula_ratio(rs):
    return 1 - np.sqrt(2) * rs / np.pi


def chemical_potential(n):
    kf = np.sqrt(2 * np.pi * n)
    return kf**2 - 4 * kf / np.pi


# Energy, chemical potential, compressibility and critical point.
for rs in (0.5, 1.0, 2.5, 5.0):
    n = density(rs)
    energy = 1 / rs**2 - 8 * np.sqrt(2) / (3 * np.pi * rs)
    assert abs(hf_density(n) / n - energy) < 1e-9
    h = 1e-4 * n
    slope = (hf_density(n + h) - hf_density(n - h)) / (2 * h)
    assert abs(slope - chemical_potential(n)) < 1e-7
    assert abs(numerical_ratio(rs) - formula_ratio(rs)) < 1e-5
rs_critical = brentq(numerical_ratio, 1, 4)
assert abs(rs_critical - np.pi / np.sqrt(2)) < 1e-5

# Softened interaction: velocity and Fermi-surface parts of dmu/dn at kF = 1.


def circle_parts(softening):
    def potential(theta):
        return 4 * np.pi / np.sqrt(4 * np.sin(theta / 2)**2 + softening**2)
    velocity = quad(lambda t: potential(t) * np.cos(t) / (2 * np.pi),
                    0, np.pi, limit=400)[0]
    vertex = -quad(lambda t: potential(t) / (2 * np.pi),
                   0, np.pi, limit=400)[0]
    return velocity, vertex


soft = 0.1
soft_slope = second_derivative(
    lambda n: exchange_density(n, lambda q: q / np.sqrt(q**2 + soft**2)),
    1 / (2 * np.pi))
parts_wide = circle_parts(soft)
parts_narrow = circle_parts(1e-3)
assert abs(sum(parts_wide) - soft_slope) < 1e-4
assert parts_narrow[0] > parts_wide[0] + 3
assert abs(sum(parts_narrow) + 4) < 1e-3

# Spin: energy of unequal spin discs, and the fully polarized crossover.


def spin_energy(n, zeta):
    return (hf_density(n * (1 + zeta)) + hf_density(n * (1 - zeta))) / 2


rs_polarized = brentq(
    lambda r: hf_density(2 * density(r)) / 2 - hf_density(density(r)), 1, 4)
assert abs(rs_polarized - 3 * np.pi / (8 * (2 - np.sqrt(2)))) < 1e-7
for scale, sign in ((0.95, 1), (1.05, -1)):
    n = density(scale * rs_critical)
    assert sign * (spin_energy(n, 0.05) - hf_density(n)) > 0

# Nonlinear density response to a slow sinusoidal potential.


def inverse_dielectric(rs, q0, points=32):
    n = density(rs)
    q = np.abs(np.fft.fftfreq(points) * points) * q0
    coulomb = np.zeros(points)
    coulomb[1:] = 4 * np.pi / q[1:]
    hartree = np.fft.ifft(coulomb[:, None]
                         * np.fft.fft(np.eye(points), axis=0), axis=0).real
    wave = np.cos(2 * np.pi * np.arange(points) / points)
    external = 1e-3 * n * coulomb[1] * wave
    change, constant = np.zeros(points), 0.0
    for _ in range(10):
        local = chemical_potential(n + change) - chemical_potential(n)
        residual = np.append(local + hartree @ change + external - constant,
                             change.sum())
        kf = np.sqrt(2 * np.pi * (n + change))
        jacobian = np.zeros((points + 1, points + 1))
        jacobian[:-1, :-1] = hartree + np.diag(2 * np.pi - 4 / kf)
        jacobian[:-1, -1] = -1
        jacobian[-1, :-1] = 1
        step = np.linalg.solve(jacobian, -residual)
        change += step[:-1]
        constant += step[-1]
    total = external + hartree @ change
    return (total @ wave) / (external @ wave)


# Rough GaAs quantum-well regime.
mass, kappa, well_nm, wave_nm = 0.067, 12.9, 20.0, 1000.0
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9 * kappa / mass
rydberg_mev = (sc.physical_constants['Rydberg constant times hc in eV'][0]
               * 1000 * mass / kappa**2)
q_wave = 2 * np.pi * bohr_nm / wave_nm


def density_cm2(rs):
    return density(rs) / bohr_nm**2 * 1e14


def rs_from_cm2(n_cm2):
    return 1 / np.sqrt(np.pi * n_cm2 * 1e-14 * bohr_nm**2)


rows = []
for n_cm2 in (3e11, 1e11, 3e10):
    rs = rs_from_cm2(n_cm2)
    ratio = formula_ratio(rs)
    qs = 2 / ratio
    epsilon = 1 + qs / q_wave
    assert abs(inverse_dielectric(rs, q_wave) * epsilon - 1) < 1e-3
    stiffness_si = np.pi * sc.hbar**2 / (mass * sc.m_e) * ratio
    gate_shift = stiffness_si * kappa * sc.epsilon_0 / sc.e**2 * 1e9
    assert abs(gate_shift - bohr_nm / (2 * qs)) < 1e-6
    rows.append((n_cm2, rs, ratio, qs / bohr_nm, epsilon,
                 1 + 2 / q_wave, gate_shift))
inverse_critical = inverse_dielectric(np.pi / np.sqrt(2), q_wave)
assert abs(inverse_critical) < 1e-6
rs_low = rows[-1][1]
kf_low = np.sqrt(2) / rs_low
pole_ratio = abs(2 / formula_ratio(rs_low)) / (2 * kf_low)
assert pole_ratio > np.pi / 2

# Correlation from a published two-dimensional functional.


def correlation_energy(n, polarized=False):
    if polarized:
        rho = (np.array([n]), np.array([n * 1e-10]))
        value = libxc.eval_xc(',LDA_C_2D_AMGB', rho, spin=1)[0]
    else:
        value = libxc.eval_xc(',LDA_C_2D_AMGB', np.array([n]), spin=0)[0]
    return 2 * float(np.ravel(value)[0])


n_test = density(2.0)
library_exchange = 2 * float(np.ravel(
    libxc.eval_xc('LDA_X_2D,', np.array([n_test]), spin=0)[0])[0])
assert abs(library_exchange - exchange_density(n_test) / n_test) < 1e-6


def correlated_ratio(rs):
    return second_derivative(
        lambda n: hf_density(n) + n * correlation_energy(n),
        density(rs)) / (2 * np.pi)


rs_correlated = brentq(correlated_ratio, 1, 4)
assert rs_correlated < rs_critical
n_crit = density(rs_critical)
polarization_cost = (hf_density(2 * n_crit) / (2 * n_crit)
                     + correlation_energy(n_crit, True)
                     - hf_density(n_crit) / n_crit
                     - correlation_energy(n_crit))
assert polarization_cost > 0

# Finite thickness: hard-wall ground-state density 1 - cos(2 pi z / width).
separation, separation_w = gauss(0, 1, 60)
correlation_z = []
for s in separation:
    z, z_w = gauss(0, 1 - s, 40)
    correlation_z.append(np.sum(z_w * (1 - np.cos(2 * np.pi * z))
                                * (1 - np.cos(2 * np.pi * (z + s)))))
thickness_weights = 2 * separation_w * np.array(correlation_z)
assert abs(thickness_weights.sum() - 1) < 1e-10


def thickness_form(q):
    return np.exp(-np.outer(q * well_nm / bohr_nm, separation)) \
        @ thickness_weights


def thick_ratio(rs):
    return numerical_ratio(rs, thickness_form)


rs_thick = brentq(thick_ratio, 1, 20)

# Temperature: real-space exchange, lengths 1/kF and energies in EF.


def thermal_exchange(relative_density, t):
    mu = relative_density + t * np.log1p(-np.exp(-relative_density / t))
    k, k_w = gauss(0, np.sqrt(max(mu, 0) + 40 * t), 800)
    r, r_w = gauss(0, 8 / t + 12 / np.sqrt(t), 1200)
    amplitude = j0(np.outer(r, k)) @ (k_w * k * expit((mu - k**2) / t))
    return np.sum(r_w * amplitude**2)


def exchange_curvature(t):
    return second_derivative(lambda x: thermal_exchange(x, t), 1.0, 0.02)


def thermal_ratio(rs, t):
    return 1 / (1 - np.exp(-1 / t)) - np.sqrt(2) * rs * exchange_curvature(t)


assert abs(exchange_curvature(0.02) * np.pi - 1) < 0.01
assert abs(exchange_curvature(200.) / (np.sqrt(2*np.pi/200) / 4) - 1) < 0.01
fermi_mev = kf_low**2 * rydberg_mev
fermi_kelvin = fermi_mev * 1e-3 * sc.e / sc.k
thermal_rows = [(temperature, thermal_ratio(rs_low,
                                           temperature / fermi_kelvin))
                for temperature in (1.0, 4.2, 77.0, 300.0)]
subband_mev = 3 * (np.pi * bohr_nm / well_nm)**2 * rydberg_mev

print(f"HF critical rs, numerical root: {rs_critical:.5f} (dimensionless)")
print(f"pi/sqrt(2): {np.pi/np.sqrt(2):.5f} (dimensionless)")
print(f"HF full-polarization crossover rs: {rs_polarized:.4f}")
print("Exchange parts of dmu/dn at kF=1/a, unit Ry* a^2:")
for cutoff, parts in ((soft, parts_wide), (1e-3, parts_narrow)):
    print(f" softening {cutoff:g}/a: velocity {parts[0]:.4f}, "
          f"vertex {parts[1]:.4f}, sum {sum(parts):.4f}")
print(f"Input mass: {mass:.3f} electron masses; kappa: {kappa:.1f}")
print(f"Effective Bohr radius: {bohr_nm:.3f} nm")
print(f"Effective Rydberg: {rydberg_mev:.3f} meV")
print(f"HF critical density: {density_cm2(rs_critical):.3e} cm^-2")
print(f"Free-gas screening wavevector: {2/bohr_nm:.4f} nm^-1")
print(f"Potential wavelength: {wave_nm:.0f} nm; "
      f"q: {q_wave/bohr_nm:.5f} nm^-1")
for n_cm2, rs, ratio, qs_nm, eps, eps_free, shift in rows:
    print(f"Density {n_cm2:.1e} cm^-2: rs {rs:.3f}, K0/K {ratio:.4f}")
    print(f" qs {qs_nm:.4f} nm^-1; eps HF {eps:.2f}, free {eps_free:.2f}")
    print(f" gate-distance shift 1/(2qs): {shift:.3f} nm")
print(f"Nonlinear test at critical rs, 1/eps: {inverse_critical:.1e}")
print(f"Lowest density: |qs|/(2kF) = {pole_ratio:.3f}")
print(f"AMGB critical rs: {rs_correlated:.4f}")
print(f"AMGB critical density: {density_cm2(rs_correlated):.3e} cm^-2")
print(f"AMGB K0/K at lowest density: {correlated_ratio(rs_low):.4f}")
print(f"AMGB cost of full polarization at HF critical rs: "
      f"{polarization_cost*rydberg_mev:.3f} meV/electron")
print(f"Well width: {well_nm:.0f} nm")
print(f"Finite-width HF critical rs: {rs_thick:.4f}")
print(f"Finite-width critical density: {density_cm2(rs_thick):.3e} cm^-2")
print(f"Finite-width K0/K at lowest density: {thick_ratio(rs_low):.4f}")
print(f"Lowest-density Fermi energy: {fermi_mev:.3f} meV")
print(f"Lowest-density Fermi temperature: {fermi_kelvin:.2f} K")
for temperature, ratio in thermal_rows:
    print(f"First-order exchange K0/K at {temperature:.1f} K: {ratio:.4f}")
print(f"Second-subband spacing: {subband_mev:.2f} meV")
print(f"Thermal energy at 300 K: {sc.k*300/sc.e*1000:.2f} meV")
print("PASS")
```

Printed output:

```
HF critical rs, numerical root: 2.22144 (dimensionless)
pi/sqrt(2): 2.22144 (dimensionless)
HF full-polarization crossover rs: 2.0111
Exchange parts of dmu/dn at kF=1/a, unit Ry* a^2:
 softening 0.1/a: velocity 4.7792, vertex -8.7598, sum -3.9806
 softening 0.001/a: velocity 13.9744, vertex -17.9744, sum -4.0000
Input mass: 0.067 electron masses; kappa: 12.9
Effective Bohr radius: 10.189 nm
Effective Rydberg: 5.478 meV
HF critical density: 6.214e+10 cm^-2
Free-gas screening wavevector: 0.1963 nm^-1
Potential wavelength: 1000 nm; q: 0.00628 nm^-1
Density 3.0e+11 cm^-2: rs 1.011, K0/K 0.5449
 qs 0.3602 nm^-1; eps HF 58.34, free 32.24
 gate-distance shift 1/(2qs): 1.388 nm
Density 1.0e+11 cm^-2: rs 1.751, K0/K 0.2117
 qs 0.9271 nm^-1; eps HF 148.55, free 32.24
 gate-distance shift 1/(2qs): 0.539 nm
Density 3.0e+10 cm^-2: rs 3.197, K0/K -0.4392
 qs -0.4470 nm^-1; eps HF -70.14, free 32.24
 gate-distance shift 1/(2qs): -1.119 nm
Nonlinear test at critical rs, 1/eps: -3.1e-09
Lowest density: |qs|/(2kF) = 5.147
AMGB critical rs: 2.0339
AMGB critical density: 7.413e+10 cm^-2
AMGB K0/K at lowest density: -0.6519
AMGB cost of full polarization at HF critical rs: 0.537 meV/electron
Well width: 20 nm
Finite-width HF critical rs: 2.9358
Finite-width critical density: 3.558e+10 cm^-2
Finite-width K0/K at lowest density: -0.1119
Lowest-density Fermi energy: 1.072 meV
Lowest-density Fermi temperature: 12.44 K
First-order exchange K0/K at 1.0 K: -0.4342
First-order exchange K0/K at 4.2 K: -0.5906
First-order exchange K0/K at 77.0 K: 5.6467
First-order exchange K0/K at 300.0 K: 24.0557
Second-subband spacing: 42.09 meV
Thermal energy at 300 K: 25.85 meV
PASS
```
